# Charge binning and digital summing of four pixels: a numerical check

```python
"""
Result under test: for four pixels with mean total signal S and mean total
dark charge D (electrons), and rms noise sigma of one read,
    charge binning before readout : variance = S + D + sigma^2
    digital sum of four reads     : variance = S + D + 4 sigma^2
so the read-noise part doubles in rms for the digital sum, while the SNR
advantage of charge binning lies between 1 and 2.
The formulas are compared with a Monte Carlo model of the readout in volts:
reset noise kT/C, a reset sample and a signal sample per read, Poisson charge.
Symbols: cap = node capacitance, v_amp = amplifier noise per sample,
M = number of reads that are added, V = S + D, R = ratio of the two SNRs.
"""
import numpy as np
from scipy.constants import k as k_B, e as q
from scipy.stats import norm

rng = np.random.default_rng(20240)
trials = 400_000

# Rough typical values for a cooled interline CCD
cap = 10e-15            # F
v_amp = 68e-6           # V rms per sample
temp = 273.0            # K
rate = 5.0              # signal electrons per second per pixel
dark = 0.1              # dark electrons per second per pixel
t_exp = 1.0             # s
bright_rate = 2000.0    # electrons per second per pixel
full_well = 18000.0     # electrons per pixel
node_capacity = 40000.0  # electrons
adc_gain = 1.0          # electrons per code
gain_spread = 0.01      # relative rms pixel gain variation
cti = 1e-5              # fraction left behind per shift
shifts = 2000           # shifts from a far pixel to the node
e_act = 0.56            # eV, midgap activation energy of dark current
temp_warm = 298.0       # K
rho_example = 0.1       # pair correlation of read errors


def read(charge, c=cap):
    """Correlated double sampling of a charge packet; result in electrons."""
    reset = rng.normal(0, np.sqrt(k_B * temp / c), charge.shape)
    first = reset + rng.normal(0, v_amp, charge.shape)
    second = reset - q * charge / c + rng.normal(0, v_amp, charge.shape)
    return (first - second) * c / q


def expose(signal_rate, t):
    return rng.poisson((signal_rate + dark) * t, (trials, 4)).astype(float)


def close(measured, predicted, rel):
    assert abs(measured / predicted - 1) < rel, (measured, predicted)


def snr_formula(signal_rate, t, reads, dark_rate=dark):
    s = 4 * signal_rate * t
    return s / np.sqrt(s + 4 * dark_rate * t + reads * sigma**2)


def snr_measured(values, t):
    return (values.mean() - 4 * dark * t) / values.std()


# Statistical error of an rms value is 0.11 %, hence the 0.7 % tolerance
tol = 0.007
sigma = np.sqrt(2) * cap * v_amp / q
ktc = np.sqrt(k_B * temp * cap) / q

# Read noise alone: empty pixels
empty = np.zeros((trials, 4))
one_read = read(empty[:, 0])
digital_dark = read(empty).sum(axis=1)
pair_dark = read(empty[:, :2]).sum(axis=1)
binned_dark = read(empty.sum(axis=1))
close(one_read.std(), sigma, tol)
close(binned_dark.std(), sigma, tol)
close(pair_dark.std(), np.sqrt(2) * sigma, tol)
close(digital_dark.std(), 2 * sigma, tol)
close((digital_dark / 4).std(), sigma / 2, tol)

# Without the reset sample the reset noise stays in the result
single_sample = (rng.normal(0, np.sqrt(k_B * temp / cap), trials)
                 + rng.normal(0, v_amp, trials)) * cap / q
no_cds = np.sqrt(ktc**2 + sigma**2 / 2)
close(single_sample.std(), no_cds, tol)

# A binned node of twice the capacitance loses the advantage
big_node = read(empty.sum(axis=1), 2 * cap)
close(big_node.std(), 2 * sigma, tol)

# Faint scene: the same photoelectrons are read in both ways
S = 4 * rate * t_exp
D = 4 * dark * t_exp
charge = expose(rate, t_exp)
digital = read(charge).sum(axis=1)
binned = read(charge.sum(axis=1))
noise_d = np.sqrt(S + D + 4 * sigma**2)
noise_b = np.sqrt(S + D + sigma**2)
close(charge.sum(axis=1).var(), S + D, 2 * tol)
close(digital.std(), noise_d, tol)
close(binned.std(), noise_b, tol)
close(digital.mean(), S + D, tol)
close(binned.mean(), S + D, tol)
snr_d = snr_formula(rate, t_exp, 4)
snr_b = snr_formula(rate, t_exp, 1)
close(snr_measured(digital, t_exp), snr_d, 2 * tol)
close(snr_measured(binned, t_exp), snr_b, 2 * tol)

# Exposure at which the digital sum reaches the binned SNR
F, d = 4 * rate, 4 * dark
k2 = snr_b**2
t_equal = (k2 * (F + d) + np.sqrt(k2**2 * (F + d)**2
           + 16 * k2 * F**2 * sigma**2)) / (2 * F**2)
late = read(expose(rate, t_equal)).sum(axis=1)
close(snr_measured(late, t_equal), snr_b, 2 * tol)

# Bright scene, and the signal at which the advantage has fallen to 10 %
bright_ratio = (snr_formula(bright_rate, t_exp, 1)
                / snr_formula(bright_rate, t_exp, 4))
R = 1.1
V_cross = sigma**2 * (4 - R**2) / (R**2 - 1)
rate_cross = (V_cross - D) / (4 * t_exp)
for r, expected in ((bright_rate, bright_ratio), (rate_cross, R)):
    c = expose(r, t_exp)
    ratio = read(c).sum(axis=1).std() / read(c.sum(axis=1)).std()
    close(ratio, expected, tol)

# Correlated read errors
for rho in (rho_example, -0.25):
    cov = sigma**2 * ((1 - rho) * np.eye(4) + rho * np.ones((4, 4)))
    errors = rng.multivariate_normal(np.zeros(4), cov, trials)
    close(errors.sum(axis=1).std(), sigma * np.sqrt(4 + 12 * rho), tol)
corr_noise = sigma * np.sqrt(4 + 12 * rho_example)

# ADC rounding: explicit sum over codes for a level between two codes
codes = np.arange(-100, 101)
level = 0.3
prob = (norm.cdf((codes + 0.5) * adc_gain, level, sigma)
        - norm.cdf((codes - 0.5) * adc_gain, level, sigma))
out = codes * adc_gain
var_rounded = (prob * out**2).sum() - (prob * out).sum()**2
round_var = adc_gain**2 / 12
assert abs(var_rounded - sigma**2 - round_var) < 1e-6
noise_d_round = np.sqrt(noise_d**2 + 4 * round_var)
noise_b_round = np.sqrt(noise_b**2 + round_var)

# Pixel gain spread, transfer loss, warm sensor, saturation
spread_noise = gain_spread * S / 2
gains = rng.normal(1, gain_spread, (trials, 4))
close((gains * rate * t_exp).sum(axis=1).std(), spread_noise, tol)
packet = S
for _ in range(shifts):
    packet -= cti * packet
lost = S - packet
close(lost, shifts * cti * S, 0.02)   # second-order term is about 1 %
warm_factor = np.exp(e_act * q / k_B * (1 / temp - 1 / temp_warm))
dark_warm = dark * warm_factor
warm_b = snr_formula(rate, t_exp, 1, dark_warm)
warm_d = snr_formula(rate, t_exp, 4, dark_warm)
binned_limit = min(full_well, node_capacity / 4)

print(f"node capacitance: {cap*1e15:.0f} fF")
print(f"amplifier noise per sample: {v_amp*1e6:.0f} uV rms")
print(f"sensor temperature: {temp:.0f} K")
print(f"conversion gain q/C: {q/cap*1e6:.2f} uV per electron")
print(f"reset noise before CDS: {ktc:.1f} e- rms")
print(f"noise of one sample without CDS: {no_cds:.1f} e- rms")
print(f"read noise sigma of one read: {sigma:.2f} e- rms")
print(f"signal rate per pixel: {rate:.1f} e-/s")
print(f"dark rate per pixel: {dark:.1f} e-/s")
print(f"exposure: {t_exp:.1f} s")
print(f"total signal S: {S:.1f} e-")
print(f"total dark charge D: {D:.1f} e-")
print(f"shot noise of S + D: {np.sqrt(S+D):.2f} e- rms")
print(f"read noise, binned: {sigma:.2f} e- rms")
print(f"read noise, two pairs: {np.sqrt(2)*sigma:.2f} e- rms")
print(f"read noise, digital sum: {2*sigma:.2f} e- rms")
print(f"simulated read noise, binned: {binned_dark.std():.2f} e- rms")
print(f"simulated read noise, digital: {digital_dark.std():.2f} e- rms")
print(f"read noise, digital average: {sigma/2:.2f} e- rms")
print(f"read noise, binned value / 4: {sigma/4:.2f} e- rms")
print(f"total variance, binned: {noise_b**2:.1f} e-^2")
print(f"total variance, digital: {noise_d**2:.1f} e-^2")
print(f"total noise, binned: {noise_b:.2f} e- rms")
print(f"total noise, digital: {noise_d:.2f} e- rms")
print(f"simulated total noise, binned: {binned.std():.2f} e- rms")
print(f"simulated total noise, digital: {digital.std():.2f} e- rms")
print(f"SNR, binned: {snr_b:.2f}")
print(f"SNR, digital: {snr_d:.2f}")
print(f"SNR advantage, faint scene: {snr_b/snr_d:.2f}")
print(f"digital exposure for equal SNR: {t_equal:.2f} s")
print(f"bright signal per pixel: {bright_rate*t_exp:.0f} e-")
print(f"SNR advantage, bright scene: {bright_ratio:.4f}")
print(f"V where advantage is {R:.1f}: {V_cross:.0f} e-")
print(f"signal per pixel there: {rate_cross*t_exp:.0f} e-")
print(f"binned read noise, doubled node C: {2*sigma:.2f} e- rms")
print(f"pair correlation tried: {rho_example:.1f}")
print(f"digital read noise with it: {corr_noise:.2f} e- rms")
print(f"ADC gain: {adc_gain:.1f} e- per code")
print(f"rounding variance per read: {round_var:.3f} e-^2")
print(f"total noise with rounding, binned: {noise_b_round:.2f} e- rms")
print(f"total noise with rounding, digital: {noise_d_round:.2f} e- rms")
print(f"pixel gain spread: {gain_spread*100:.0f} % rms")
print(f"error of the sum from gain spread: {spread_noise:.2f} e- rms")
print(f"transfer loss per shift: {cti:.0e}")
print(f"number of shifts: {shifts}")
print(f"transfer loss of S as one lone packet: {lost:.2f} e-")
print(f"dark activation energy: {e_act:.2f} eV")
print(f"dark rate per pixel at {temp_warm:.0f} K: {dark_warm:.2f} e-/s")
print(f"SNR with only dark rate changed to {temp_warm:.0f} K, binned: {warm_b:.2f}")
print(f"SNR with only dark rate changed to {temp_warm:.0f} K, digital: {warm_d:.2f}")
print(f"pixel full well: {full_well:.0f} e-")
print(f"output node capacity: {node_capacity:.0f} e-")
print(f"node swing at capacity: {node_capacity*q/cap:.2f} V")
print(f"per-pixel limit when binned: {binned_limit:.0f} e-")
print("verified")
```

Printed output:

```
node capacitance: 10 fF
amplifier noise per sample: 68 uV rms
sensor temperature: 273 K
conversion gain q/C: 16.02 uV per electron
reset noise before CDS: 38.3 e- rms
noise of one sample without CDS: 38.6 e- rms
read noise sigma of one read: 6.00 e- rms
signal rate per pixel: 5.0 e-/s
dark rate per pixel: 0.1 e-/s
exposure: 1.0 s
total signal S: 20.0 e-
total dark charge D: 0.4 e-
shot noise of S + D: 4.52 e- rms
read noise, binned: 6.00 e- rms
read noise, two pairs: 8.49 e- rms
read noise, digital sum: 12.00 e- rms
simulated read noise, binned: 6.01 e- rms
simulated read noise, digital: 11.97 e- rms
read noise, digital average: 3.00 e- rms
read noise, binned value / 4: 1.50 e- rms
total variance, binned: 56.4 e-^2
total variance, digital: 164.5 e-^2
total noise, binned: 7.51 e- rms
total noise, digital: 12.83 e- rms
simulated total noise, binned: 7.51 e- rms
simulated total noise, digital: 12.83 e- rms
SNR, binned: 2.66
SNR, digital: 1.56
SNR advantage, faint scene: 1.71
digital exposure for equal SNR: 1.79 s
bright signal per pixel: 2000 e-
SNR advantage, bright scene: 1.0067
V where advantage is 1.1: 479 e-
signal per pixel there: 120 e-
binned read noise, doubled node C: 12.00 e- rms
pair correlation tried: 0.1
digital read noise with it: 13.69 e- rms
ADC gain: 1.0 e- per code
rounding variance per read: 0.083 e-^2
total noise with rounding, binned: 7.52 e- rms
total noise with rounding, digital: 12.84 e- rms
pixel gain spread: 1 % rms
error of the sum from gain spread: 0.10 e- rms
transfer loss per shift: 1e-05
number of shifts: 2000
transfer loss of S as one lone packet: 0.40 e-
dark activation energy: 0.56 eV
dark rate per pixel at 298 K: 0.74 e-/s
SNR with only dark rate changed to 298 K, binned: 2.60
SNR with only dark rate changed to 298 K, digital: 1.55
pixel full well: 18000 e-
output node capacity: 40000 e-
node swing at capacity: 0.64 V
per-pixel limit when binned: 10000 e-
verified
```
